**Circular Rydberg decay from n = 51 to n = 50, in free space and between plates**

The program tests the frequency $f$, the dipole length $D$ in units of $ea_0$, the free-space rate $\Gamma_0$, and the initial rate $\Gamma$ between ideal plates with gap $L$. For $L$ below half the wavelength $\lambda$, the result is $\Gamma/\Gamma_0=(3\lambda/8L)\sin^2\beta$, where $\beta$ is the angle between the orbit axis and the plate normal. The program asserts that the frequency and radial integral agree with a grid diagonalization of the radial equation, and that $D$ agrees when angular quadrature is added. It also asserts that $\Gamma_0$ agrees with a numerical integral over emission directions and approaches the classical rate at large $n$. The plate formulas, derived from field modes, are compared with a sum over image dipoles at several gaps and positions. The output shows 51.10 GHz, $D=1776.4$ and a free-space lifetime of 31.6 ms. In a 2.0 mm gap the inverse of the initial rate is about 950 ms for a tilt of 10 degrees. This is not a lifetime: with no field to hold the orbit, 47% of the population is in the state with $m=l$ about the plate normal, which does not decay. An edge-on orbit decays almost exponentially, with a lifetime of 28.7 ms. For an orbit parallel to the plates, the image sum gives a rate below cutoff that is zero to within $10^{-13}$ of $\Gamma_0$.

## Numerical check

```python
"""Decay of the circular Rydberg state n=51 (l=m=50) to n=50 (l=m=49).

Results under test (fixed nucleus, core charge 1, zero temperature):
  frequency  f = R c [1/(n-1)^2 - 1/n^2]
  dipole     D = N^2/sqrt2 (1+1/2N)^(N+3/2) (1-1/2N)^(N+5/2),  N = n-1/2
             (length of the complex vector <f|r|i> in Bohr radii)
  free rate  G0 = w^3 (e a0 D)^2 / (3 pi eps0 hbar c^3)
  ideal plates with gap L < wavelength/2, orbit axis tilted by beta
  from the plate normal:  initial G/G0 = (3 wavelength / 8 L) sin^2(beta)
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal

PC = const.physical_constants
RYD_HZ = PC["Rydberg constant times c in Hz"][0]
A0 = PC["Bohr radius"][0]
T_AU = PC["atomic unit of time"][0]
ALPHA = const.fine_structure
E, HBAR, C, EPS0 = const.e, const.hbar, const.c, const.epsilon_0


def frequency(n):
    return RYD_HZ * (2 * n - 1) / (n**2 * (n - 1.0)**2)


def dipole(n):
    N = n - 0.5
    s = 1 / (2 * N)
    log_factor = (N + 1.5) * np.log1p(s) + (N + 2.5) * np.log1p(-s)
    return N**2 / np.sqrt(2) * np.exp(log_factor)


def free_rate(n):
    w = 2 * np.pi * frequency(n)
    return w**3 * (E * A0 * dipole(n))**2 / (3 * np.pi * EPS0 * HBAR * C**3)


def classical_lifetime(n):
    return 1.5 * float(n)**5 / ALPHA**3 * T_AU


n = 51
f = frequency(n)
w = 2 * np.pi * f
D = dipole(n)
G0 = free_rate(n)
tau = 1 / G0
lam = C / f

# --- Energies and radial integral from the radial equation on a grid ---
h = 1.0
r = np.arange(500.0, 7500.0, h)


def lowest_radial_state(l):
    diagonal = 1 / h**2 + l * (l + 1) / (2 * r**2) - 1 / r
    off = np.full(len(r) - 1, -0.5 / h**2)
    val, vec = eigh_tridiagonal(diagonal, off, select="i", select_range=(0, 0))
    return val[0], vec[:, 0]


E_up, u_up = lowest_radial_state(n - 1)
E_low, u_low = lowest_radial_state(n - 2)
f_grid = (E_up - E_low) * 2 * RYD_HZ
assert abs(f_grid / f - 1) < 1e-6
X_grid = abs(np.sum(u_low * r * u_up))
r_mean = np.sum(r * u_up**2)
assert abs(r_mean / (n * (n + 0.5)) - 1) < 1e-6
log_X2 = ((4*n + 1) * np.log(2) + (2*n + 2) * np.log(n)
          + (2*n + 3) * np.log(n - 1) - (4*n + 1) * np.log(2*n - 1))
X = np.exp(log_X2 / 2)
assert abs(X_grid / X - 1) < 1e-6

# --- Angular factor: vector <f| r/|r| |i> by quadrature on the sphere ---
cos_t, w_t = np.polynomial.legendre.leggauss(160)
phi = 2 * np.pi * np.arange(256) / 256
ct, ph = np.meshgrid(cos_t, phi, indexing="ij")
st = np.sqrt(1 - ct**2)
weight = w_t[:, None] * np.full_like(ph, 2 * np.pi / 256)
unit = np.array([st * np.cos(ph), st * np.sin(ph), ct])


def circular_harmonic(l):
    y = st**l * np.exp(1j * l * ph)
    return y / np.sqrt(np.sum(weight * abs(y)**2))


overlap = np.conj(circular_harmonic(n - 2)) * circular_harmonic(n - 1)
angular = np.array([np.sum(weight * overlap * comp) for comp in unit])
d_vec = X_grid * angular
D_grid = np.sqrt(np.sum(abs(d_vec)**2))
assert abs(D_grid / D - 1) < 1e-6
# The vector lies in the orbit plane and is circularly polarized.
assert abs(d_vec[2]) / D < 1e-10
assert abs(d_vec[0] + 1j * d_vec[1]) / D < 1e-10 or \
    abs(d_vec[0] - 1j * d_vec[1]) / D < 1e-10

# --- Large-n form: the remainder must fall as 1/N^2 ---
for k in (51, 501):
    N = k - 0.5
    two_terms = N**2 / np.sqrt(2) * (1 - 0.75 / N)
    assert abs(dipole(k) / two_terms - 1) * N**2 < 0.3

# --- Free-space rate by integrating over emission directions ---
k_dot_d = np.tensordot(d_vec, unit, axes=(0, 0))
transverse = D_grid**2 - abs(k_dot_d)**2
G_directions = ((2 * np.pi * f_grid)**3 * (E * A0)**2
                / (8 * np.pi**2 * EPS0 * HBAR * C**3)
                * np.sum(weight * transverse))
assert abs(G_directions / G0 - 1) < 1e-5
# Classical radiation limit
assert abs(1 / free_rate(5000) / classical_lifetime(5000) - 1) < 1e-3


# --- Plates: sum over image dipoles (lengths in wavelengths) ---
def image_rates(gap, z, count=20000):
    """Rates relative to free space: dipole parallel, normal to plates.
    A wide Gaussian window sums the slowly converging image series."""
    j = np.arange(-count, count + 1)
    width = 4 * np.pi * gap * count / 6

    def fields(x):
        x = np.where(x == 0, 1.0, x)
        g = np.exp(-(x / width)**2)
        par = 1.5 * (np.sin(x)/x + np.cos(x)/x**2 - np.sin(x)/x**3)
        nor = 3 * (np.sin(x)/x**3 - np.cos(x)/x**2)
        return par * g, nor * g

    same = fields(4 * np.pi * gap * j)
    for part in same:
        part[count] = 1.0          # the dipole itself
    mirrored = fields(4 * np.pi * (gap * j + z))
    return (np.sum(same[0]) - np.sum(mirrored[0]),
            np.sum(same[1]) + np.sum(mirrored[1]))


def parallel_above_cutoff(gap, z):
    """Mode result for a gap between 1/2 and 1 wavelength."""
    return 0.75/gap * (1 + 1/(2*gap)**2) * np.sin(np.pi * z / gap)**2


largest_parallel = 0.0
for gap in (0.2, 0.34, 0.45):
    for place in (0.5, 0.23):
        par, nor = image_rates(gap, place * gap)
        largest_parallel = max(largest_parallel, abs(par))
        assert abs(nor - 0.75 / gap) < 1e-5
assert largest_parallel < 1e-5
for gap in (0.55, 0.7, 0.9):
    for place in (0.5, 0.23):
        par, nor = image_rates(gap, place * gap)
        assert abs(par - parallel_above_cutoff(gap, place * gap)) < 1e-5

# --- Tilted orbit between plates, from the rotated dipole vector ---
L = 2.0e-3
gap = L / lam
par, nor = image_rates(gap, gap / 2)


def tilted_ratio(beta):
    return 3 / (8 * gap) * np.sin(beta)**2


for degrees in (0, 10, 45, 90):
    b = np.radians(degrees)
    normal_part = np.sin(b) * d_vec[1] + np.cos(b) * d_vec[2]
    share = abs(normal_part)**2 / D_grid**2
    total = share * nor + (1 - share) * par
    assert abs(total - tilted_ratio(b)) < 1e-5

L_wide = 3.5e-3
wide_ratio = parallel_above_cutoff(L_wide / lam, L_wide / lam / 2)
wide_images = image_rates(L_wide / lam, L_wide / lam / 2)[0]
assert abs(wide_ratio - wide_images) < 1e-5


def photons(T):
    return 1 / np.expm1(const.h * f / (const.k * T))


f_H = f / (1 + PC["electron-proton mass ratio"][0])
ten = tilted_ratio(np.radians(10))
edge = tilted_ratio(np.pi / 2)

print(f"Rydberg frequency R c = {RYD_HZ/1e9:.3f} GHz")
print(f"frequency, fixed nucleus = {f/1e9:.4f} GHz")
print(f"frequency, grid diagonalization = {f_grid/1e9:.4f} GHz")
print(f"frequency, hydrogen with proton mass = {f_H/1e9:.4f} GHz")
print(f"wavelength = {lam*1e3:.4f} mm")
print(f"half wavelength = {lam*5e2:.4f} mm")
print(f"mean radius of n=51 state = {r_mean:.1f} a0")
print(f"mean radius of n=51 state = {r_mean*A0*1e6:.4f} micrometre")
print(f"radial integral, formula = {X:.2f} a0")
print(f"radial integral, grid = {X_grid:.2f} a0")
print(f"angular factor = {np.sqrt(np.sum(abs(angular)**2)):.6f}")
print(f"dipole D, formula = {D:.2f} e a0")
print(f"dipole D, grid and quadrature = {D_grid:.2f} e a0")
print(f"dipole D = {D*E*A0:.4e} C m")
print(f"estimate 50^2/sqrt2 = {50**2/np.sqrt(2):.2f} e a0")
print(f"estimate 51^2/sqrt2 = {51**2/np.sqrt(2):.2f} e a0")
N = n - 0.5
print(f"two-term estimate = {(N**2-0.75*N)/np.sqrt(2):.2f} e a0")
print(f"angular frequency = {w:.5e} rad/s")
print(f"free-space rate = {G0:.3f} 1/s")
print(f"rate from direction integral = {G_directions:.3f} 1/s")
print(f"free-space lifetime = {tau*1e3:.2f} ms")
print(f"classical lifetime = {classical_lifetime(n)*1e3:.2f} ms")
print(f"thermal photons at 1 K = {photons(1):.4f}")
print(f"thermal photons at 300 K = {photons(300):.1f}")
print(f"1/(downward rate) at 1 K = {tau*1e3/(1+photons(1)):.2f} ms")
print(f"1/(downward rate) at 300 K = {tau*1e3/(1+photons(300)):.3f} ms")
print(f"narrow gap = {L*1e3:.1f} mm = {gap:.4f} wavelengths")
print(f"largest |parallel rate|/G0 below cutoff = {largest_parallel:.1e}")
print(f"normal-dipole rate/G0, narrow gap, modes = {0.75/gap:.4f}")
print(f"normal-dipole rate/G0, narrow gap, images = {nor:.4f}")
print(f"initial rate/G0, narrow gap, tilt 10 degrees = {ten:.5f}")
print(f"inverse initial rate, narrow gap, tilt 10 degrees = {tau*1e3/ten:.0f} ms")
print(f"rate/G0, narrow gap, edge-on orbit = {edge:.4f}")
print(f"lifetime, narrow gap, edge-on orbit = {tau*1e3/edge:.2f} ms")
print(f"gap where edge-on rate equals G0 = {0.375*lam*1e3:.4f} mm")
print(f"wide gap = {L_wide*1e3:.1f} mm = {L_wide/lam:.4f} wavelengths")
print(f"parallel orbit rate/G0, middle of wide gap, modes = {wide_ratio:.4f}")
print(f"parallel orbit rate/G0, middle of wide gap, images = {wide_images:.4f}")
print(f"lifetime, parallel orbit, middle of wide gap = {tau*1e3/wide_ratio:.2f} ms")
print("success")
```

Running it gives:

```
Rydberg frequency R c = 3289841.960 GHz
frequency, fixed nucleus = 51.0994 GHz
frequency, grid diagonalization = 51.0994 GHz
frequency, hydrogen with proton mass = 51.0716 GHz
wavelength = 5.8668 mm
half wavelength = 2.9334 mm
mean radius of n=51 state = 2626.5 a0
mean radius of n=51 state = 0.1390 micrometre
radial integral, formula = 2524.69 a0
radial integral, grid = 2524.69 a0
angular factor = 0.703598
dipole D, formula = 1776.37 e a0
dipole D, grid and quadrature = 1776.37 e a0
dipole D = 1.5061e-26 C m
estimate 50^2/sqrt2 = 1767.77 e a0
estimate 51^2/sqrt2 = 1839.18 e a0
two-term estimate = 1776.52 e a0
angular frequency = 3.21067e+11 rad/s
free-space rate = 31.660 1/s
rate from direction integral = 31.660 1/s
free-space lifetime = 31.59 ms
classical lifetime = 32.22 ms
thermal photons at 1 K = 0.0942
thermal photons at 300 K = 121.8
1/(downward rate) at 1 K = 28.87 ms
1/(downward rate) at 300 K = 0.257 ms
narrow gap = 2.0 mm = 0.3409 wavelengths
largest |parallel rate|/G0 below cutoff = 9.8e-14
normal-dipole rate/G0, narrow gap, modes = 2.2001
normal-dipole rate/G0, narrow gap, images = 2.2001
initial rate/G0, narrow gap, tilt 10 degrees = 0.03317
inverse initial rate, narrow gap, tilt 10 degrees = 952 ms
rate/G0, narrow gap, edge-on orbit = 1.1000
lifetime, narrow gap, edge-on orbit = 28.71 ms
gap where edge-on rate equals G0 = 2.2001 mm
wide gap = 3.5 mm = 0.5966 wavelengths
parallel orbit rate/G0, middle of wide gap, modes = 2.1403
parallel orbit rate/G0, middle of wide gap, images = 2.1403
lifetime, parallel orbit, middle of wide gap = 14.76 ms
success
```
